# The Temkin isotherm from independent Langmuir sites with uniformly distributed energies: a numerical check

```python
# Result under test: independent Langmuir sites whose adsorption energies E are
# uniform on [E_LO, E_HI] have the mean coverage
#     Theta = (kT/D) ln[(1 + K_hi p)/(1 + K_lo p)],   D = E_HI - E_LO,
# which is the Temkin line (kT/D) ln(K_hi p) only for 1/K_hi << p << 1/K_lo.
# K = K_s exp(E/kT) is the Langmuir constant, p the pressure, w = D/kT.
# Energies are in eV, pressures in Torr, temperatures in K, times in s.
# Example: NH3 on a heterogeneous TiN film, with rough assumed parameters.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import zeta

KB = sc.k / sc.e                  # Boltzmann constant, eV/K
TEMP = 450.0
E_LO, E_HI = 0.6, 1.1
NU = 1.0e13                       # desorption prefactor, 1/s
STICK = 1.0                       # sticking probability on an empty site
SITES = 3.0e18                    # sites per m^2
MASS_U = 17.03                    # molecular mass of NH3, u
MASS = MASS_U * sc.atomic_mass
DIPOLE_D = 1.5                    # rough dipole moment, debye
P_WORK = 0.01                     # working pressure, Torr
TOL = 0.05                        # allowed fractional loss of slope

X_NODE, X_WEIGHT = np.polynomial.legendre.leggauss(400)


def adsorption_rate(p, temp=TEMP):
    """Arrivals per empty site and second."""
    flux = p * sc.torr / np.sqrt(2 * np.pi * MASS * sc.k * temp)
    return STICK * flux / SITES


def desorption_rate(energy, temp=TEMP):
    return NU * np.exp(-energy / (KB * temp))


def site_coverage(energy, p, temp=TEMP):
    gain = adsorption_rate(p, temp)
    return gain / (gain + desorption_rate(energy, temp))


def band_average(function, lo=E_LO, hi=E_HI):
    energy = 0.5 * (lo + hi) + 0.5 * (hi - lo) * X_NODE
    return 0.5 * np.sum(X_WEIGHT * function(energy))


def mean_coverage(p, temp=TEMP, lo=E_LO, hi=E_HI):
    return band_average(lambda e: site_coverage(e, p, temp), lo, hi)


def log_slope(function, p, step=1e-3):
    """Derivative with respect to ln p by central difference."""
    return (function(p * np.exp(step)) - function(p * np.exp(-step))) / (2 * step)


kT = KB * TEMP
width = E_HI - E_LO
w = width / kT
K_s = STICK * sc.torr / (SITES * NU * np.sqrt(2 * np.pi * MASS * sc.k * TEMP))
K_lo, K_hi = K_s * np.exp(E_LO / kT), K_s * np.exp(E_HI / kT)
p_mid = 1 / np.sqrt(K_lo * K_hi)


def closed_coverage(p):
    return np.log((1 + K_hi * p) / (1 + K_lo * p)) / w


def temkin_line(p):
    return np.log(K_hi * p) / w


# Impingement rate from the Maxwell velocity distribution
v_th = np.sqrt(sc.k * TEMP / MASS)
mean_u = quad(lambda u: u * np.exp(-u * u / 2) / np.sqrt(2 * np.pi), 0, 12)[0]
flux_maxwell = P_WORK * sc.torr / (sc.k * TEMP) * v_th * mean_u
assert abs(STICK * flux_maxwell / SITES / adsorption_rate(P_WORK) - 1) < 1e-8

# Relaxation of one strong site, by integrating its rate equation
gain, loss = adsorption_rate(P_WORK), desorption_rate(E_HI)
tau_fill, tau_empty = 1 / (gain + loss), 1 / loss
run = solve_ivp(lambda t, y: gain * (1 - y) - loss * y, (0, tau_fill), [0.0],
                rtol=1e-9, atol=1e-12)
assert abs(run.y[0, -1] / site_coverage(E_HI, P_WORK) - (1 - np.exp(-1))) < 1e-6

# Closed isotherm, its inverse and the gap to the straight line
pressures = 10.0 ** np.arange(-7, 3)
for p in pressures:
    theta = mean_coverage(p)
    assert abs(theta - closed_coverage(p)) < 1e-10
    p_back = np.expm1(w * theta) / (K_hi - K_lo * np.exp(w * theta))
    assert abs(p_back / p - 1) < 1e-6
    gap = (np.log1p(K_lo * p) - np.log1p(1 / (K_hi * p))) / w
    assert abs(temkin_line(p) - theta - gap) < 1e-10

# Henry and saturation limits
p_small, p_large = 1e-4 / K_hi, 1e4 / K_lo
assert abs(mean_coverage(p_small) / ((K_hi - K_lo) * p_small / w) - 1) < 1e-3
vacant = (1 / K_lo - 1 / K_hi) / (w * p_large)
assert abs((1 - mean_coverage(p_large)) / vacant - 1) < 1e-3

# Slope at several pressures, and at the centre of narrow and broad bands
for x in (-8.0, -3.0, 0.0, 2.0, 7.0):
    formula = np.sinh(w / 2) / (np.cosh(x) + np.cosh(w / 2)) / w
    assert abs(log_slope(mean_coverage, p_mid * np.exp(x)) - formula) < 1e-6
E_mid = 0.5 * (E_LO + E_HI)
for ratio in (0.5, 5.0, 20.0):
    lo, hi = E_mid - ratio * kT / 2, E_mid + ratio * kT / 2
    slope = log_slope(lambda p: mean_coverage(p, TEMP, lo, hi), p_mid)
    assert abs(slope - np.tanh(ratio / 4) / ratio) < 1e-6

# Window in which the slope stays within TOL of kT/D
x_edge = brentq(lambda x: w * log_slope(mean_coverage, p_mid * np.exp(x))
                - (1 - TOL), 0, w / 2)
x_formula = np.arccosh((TOL * np.cosh(w / 2) - np.exp(-w / 2)) / (1 - TOL))
assert abs(x_edge - x_formula) < 1e-4
p_first, p_last = p_mid * np.exp(-x_edge), p_mid * np.exp(x_edge)
w_min = 4 * np.arctanh(1 - TOL)
for factor, sign in ((0.98, -1), (1.02, 1)):
    half = factor * w_min * kT / 2
    slope = log_slope(lambda p: mean_coverage(p, TEMP, E_mid - half, E_mid + half),
                      p_mid)
    assert sign * (slope * factor * w_min - (1 - TOL)) > 0

# Threshold energy and thickness of the switching zone
E_star = -kT * np.log(K_s * P_WORK)
assert abs(site_coverage(E_star, P_WORK) - 0.5) < 1e-10
E_90 = brentq(lambda e: site_coverage(e, P_WORK) - 0.9, 0, 2)
E_10 = brentq(lambda e: site_coverage(e, P_WORK) - 0.1, 0, 2)
zone = E_90 - E_10
assert abs(zone - 2 * np.log(9) * kT) < 1e-8
assert abs((E_HI - E_star) / width - mean_coverage(P_WORK)) < 0.01


# Isosteric heat from pressures that hold the coverage at two temperatures
def log_pressure(theta, temp):
    return brentq(lambda y: mean_coverage(np.exp(y), temp) - theta, -40, 20,
                  xtol=1e-12)


heats = []
for theta in (0.3, 0.5, 0.7):
    rise = (log_pressure(theta, TEMP + 1) - log_pressure(theta, TEMP - 1)) / 2
    heat = KB * TEMP**2 * rise
    line_heat = E_HI - theta * width + kT / 2
    # edge terms of relative size exp(-0.3 w) remain in the exact heat
    assert abs(heat - line_heat) < 0.005
    heats.append((theta, heat, line_heat))
theta_work = mean_coverage(P_WORK)
shift_10K = mean_coverage(P_WORK, TEMP + 10) - theta_work
q_work = E_HI - theta_work * width + kT / 2
assert abs(shift_10K / (-10 * q_work / (width * TEMP)) - 1) < 0.03

# Dipole repulsion on a square lattice, doubled by images in the metal
cut = 300
ix, iy = np.meshgrid(np.arange(-cut, cut + 1), np.arange(-cut, cut + 1))
r2 = (ix**2 + iy**2).astype(float)
inside = (r2 > 0) & (r2 <= cut**2)
lattice_sum = np.sum(r2[inside] ** -1.5) + 2 * np.pi / cut
beta = (zeta(1.5, 0.25) - zeta(1.5, 0.75)) / 4**1.5
assert abs(lattice_sum - 4 * zeta(1.5, 1) * beta) < 1e-3
d, h = 0.01, 0.01                 # dipole length and height, in pair distances
pair = 0.0
for z_i, q_i in ((h, -1), (h + d, 1)):
    for z_j, q_j in ((h, -1), (h + d, 1)):
        pair += q_i * q_j * (1 / np.hypot(1, z_i - z_j) - 1 / np.hypot(1, z_i + z_j))
assert abs(pair / (2 * d**2) - 1) < 0.01
dipole = DIPOLE_D * 1e-21 / sc.c
U_direct = (lattice_sum * dipole**2 * SITES**1.5
            / (4 * np.pi * sc.epsilon_0) / sc.e)
U = 2 * U_direct


def repelled_coverage(p):
    return brentq(lambda t: t - mean_coverage(p, TEMP, E_LO - U * t, E_HI - U * t),
                  0, 1, xtol=1e-13)


slope_rep = log_slope(repelled_coverage, P_WORK, 1e-2)
assert abs(slope_rep / (kT / (width + U)) - 1) < 0.02
theta_rep = repelled_coverage(P_WORK)
theta_rep_line = kT / (width + U) * np.log(K_hi * P_WORK)
assert abs(theta_rep - theta_rep_line) < 0.01

# Gaussian energy distribution with the same mean and variance
sigma = width / np.sqrt(12)


def gauss_coverage(p):
    def integrand(e):
        density = np.exp(-0.5 * ((e - E_mid) / sigma) ** 2) / np.sqrt(2 * np.pi)
        return 16 * density * site_coverage(e, p)
    return band_average(integrand, E_mid - 8 * sigma, E_mid + 8 * sigma)


gauss_mid = w * log_slope(gauss_coverage, p_mid)
gauss_edge = w * log_slope(gauss_coverage, p_last)
assert gauss_mid > 1.1 and gauss_edge < 0.8 * gauss_mid


# Desorption prefactor rising tenfold from the weakest to the strongest site
def drift_coverage(p):
    def local(e):
        out = desorption_rate(e) * 10 ** ((e - E_mid) / width)
        return adsorption_rate(p) / (adsorption_rate(p) + out)
    return band_average(local)


drift = w * log_slope(drift_coverage, p_mid)
w_drift = w - np.log(10)
assert abs(drift - w * np.tanh(w_drift / 4) / w_drift) < 1e-5


# Dissociation onto two like sites: gain*(1-theta)^2 = loss*theta^2
def split_coverage(p):
    def local(e):
        root = np.sqrt(adsorption_rate(p) / desorption_rate(e))
        return root / (1 + root)
    return band_average(local)


split = w * log_slope(split_coverage, p_mid)
assert abs(split - np.tanh(w / 8)) < 1e-5

print(f"temperature {TEMP:.0f} K, kT = {kT:.5f} eV")
print(f"energy band {E_LO} to {E_HI} eV, width {width:.2f} eV, w = {w:.3f}")
print(f"prefactor {NU:.1e} 1/s, sticking {STICK:.1f}, mass {MASS_U} u")
print(f"site density {SITES * 1e-4:.1e} 1/cm2")
print(f"K_s = {K_s:.4e} 1/Torr")
print(f"K_lo = {K_lo:.4e} 1/Torr, K_hi = {K_hi:.4e} 1/Torr")
print(f"1/K_hi = {1 / K_hi:.3e} Torr, 1/K_lo = {1 / K_lo:.3e} Torr")
print(f"midpoint pressure {p_mid:.3e} Torr")
print(f"Temkin slope {1 / w:.5f} per ln p, {np.log(10) / w:.4f} per decade")
print(f"central slope / Temkin slope = {w * log_slope(mean_coverage, p_mid):.4f}")
print("p (Torr), exact coverage, Temkin line, line minus exact:")
for p in pressures:
    t = mean_coverage(p)
    print(f"  {p:.0e}  {t:.5f}  {temkin_line(p):.5f}  {temkin_line(p) - t:.5f}")
print(f"slope tolerance {100 * TOL:.0f} %, half-window in ln p {x_edge:.3f}")
print(f"window {p_first:.3e} to {p_last:.3e} Torr")
print(f"window length {2 * x_edge / np.log(10):.2f} decades")
print(f"window coverage {mean_coverage(p_first):.3f} to {mean_coverage(p_last):.3f}")
print(f"least w for a window {w_min:.3f}, least width {w_min * kT:.3f} eV")
print(f"working pressure {P_WORK} Torr, coverage {theta_work:.4f}")
print(f"threshold energy there {E_star:.4f} eV")
print(f"10-90 % switching zone {zone:.4f} eV")
print("coverage, isosteric heat exact (eV), line formula (eV):")
for theta, heat, line_heat in heats:
    print(f"  {theta:.1f}  {heat:.4f}  {line_heat:.4f}")
print(f"strongest site: filling time {tau_fill:.3e} s at working pressure")
print(f"strongest site: emptying time {tau_empty:.3f} s in vacuum")
print(f"coverage change for +10 K {shift_10K:.4f}")
print(f"dipole {DIPOLE_D} D (rough), lattice sum {lattice_sum:.4f}")
print(f"repulsion at full coverage: direct {U_direct:.4f} eV")
print(f"repulsion with images U = {U:.4f} eV")
print(f"slope with repulsion / Temkin slope = {w * slope_rep:.4f}")
print(f"formula D/(D+U) = {width / (width + U):.4f}")
print(f"coverage with repulsion {theta_rep:.4f}, its line {theta_rep_line:.4f}")
print(f"Gaussian standard deviation {sigma:.4f} eV")
print(f"Gaussian slope / Temkin slope: centre {gauss_mid:.3f}")
print(f"Gaussian slope / Temkin slope: window edge {gauss_edge:.3f}")
print(f"tenfold prefactor rise: central slope / Temkin {drift:.3f}")
print(f"dissociation: central slope / Temkin {split:.3f}")
print("every check passed")
```

Printed output:

```
temperature 450 K, kT = 0.03878 eV
energy band 0.6 to 1.1 eV, width 0.50 eV, w = 12.894
prefactor 1.0e+13 1/s, sticking 1.0, mass 17.03 u
site density 3.0e+14 1/cm2
K_s = 1.3376e-07 1/Torr
K_lo = 7.0148e-01 1/Torr, K_hi = 2.7911e+05 1/Torr
1/K_hi = 3.583e-06 Torr, 1/K_lo = 1.426e+00 Torr
midpoint pressure 2.260e-03 Torr
Temkin slope 0.07756 per ln p, 0.1786 per decade
central slope / Temkin slope = 0.9968
p (Torr), exact coverage, Temkin line, line minus exact:
  1e-07  0.00213  -0.27755  -0.27969
  1e-06  0.01909  -0.09897  -0.11807
  1e-05  0.10335  0.07961  -0.02375
  1e-04  0.26091  0.25818  -0.00272
  1e-03  0.43699  0.43676  -0.00022
  1e-02  0.61483  0.61534  0.00051
  1e-01  0.78867  0.79392  0.00526
  1e+00  0.93128  0.97250  0.04122
  1e+01  0.98966  1.15108  0.16142
  1e+02  0.99890  1.32966  0.33076
slope tolerance 5 %, half-window in ln p 3.502
window 6.814e-05 to 7.495e-02 Torr
window length 3.04 decades
window coverage 0.232 to 0.768
least w for a window 7.327, least width 0.284 eV
working pressure 0.01 Torr, coverage 0.6148
threshold energy there 0.7923 eV
10-90 % switching zone 0.1704 eV
coverage, isosteric heat exact (eV), line formula (eV):
  0.3  0.9662  0.9694
  0.5  0.8694  0.8694
  0.7  0.7726  0.7694
strongest site: filling time 7.474e-05 s at working pressure
strongest site: emptying time 0.209 s in vacuum
coverage change for +10 K -0.0359
dipole 1.5 D (rough), lattice sum 9.0336
repulsion at full coverage: direct 0.0659 eV
repulsion with images U = 0.1318 eV
slope with repulsion / Temkin slope = 0.7893
formula D/(D+U) = 0.7913
coverage with repulsion 0.4870, its line 0.4869
Gaussian standard deviation 0.1443 eV
Gaussian slope / Temkin slope: centre 1.248
Gaussian slope / Temkin slope: window edge 0.868
tenfold prefactor rise: central slope / Temkin 1.205
dissociation: central slope / Temkin 0.923
every check passed
```
